# Square-grid errors in spin precession length under Rashba and Dresselhaus coupling, part 2

How well does a square grid of spacing $a$ along [100] and [010] reproduce the spin precession length of an electron gas with mass $m^*$, Rashba constant $\alpha$ and linear Dresselhaus constant $\beta$? Energies are in meV, lengths in nm, and $\hbar^2/2m_e=38.09982$ meV nm². With $\gamma=\sqrt{\alpha^2+\beta^2}$, $\kappa=m^*\gamma/\hbar^2$ and $A_i=\kappa\,\mathbf n_i\cdot\boldsymbol\sigma$, the continuum model is

$$H=\frac{\hbar^2}{2m^*}\left[(k_x+A_x)^2+(k_y+A_y)^2\right]-\frac{\hbar^2\kappa^2}{m^*},$$

$$\mathbf n_x=\frac{(\beta,-\alpha,0)}{\gamma},\qquad \mathbf n_y=\frac{(\alpha,-\beta,0)}{\gamma},\qquad \eta=\mathbf n_x\cdot\mathbf n_y=2\alpha\beta/\gamma^2.$$

Along direction $\varphi$, put $\xi=\cos\varphi$, $\zeta=\sin\varphi$, $S=\sin2\varphi$, $w=\sqrt{1+\eta S}$. The radial gap between the two contours of energy $E>0$ is $\Delta k_0=2\kappa w$, and $L_0=2\pi/\Delta k_0$. On the grid the gap is $\Delta k$, $L=2\pi/\Delta k$ and $\varepsilon=\Delta k/\Delta k_0-1$.

The hoppings are $T_i=-t(c+is\,\mathbf n_i\cdot\boldsymbol\sigma)$, with on-site energy $4tc$, $t=\hbar^2/2m^*a^2$, $\theta=\kappa a$ and $\tau=s/c=\tan\phi_L=\theta(1+\lambda\theta^2+\dots)$. Central differences (FD, the naive scheme) have $(c,s)=(1,\theta)$, $\lambda=0$; SU(2) links have $(c,s)=(\cos\theta,\sin\theta)$, $\lambda=1/3$. With $\mathbf q=\mathbf ka$, the Bloch Hamiltonian $H(\mathbf q)$ has eigenvalues $E_\pm=tc\,K\pm2ts\,D$, which cross at $E=0$, $\mathbf q=0$:

$$K=2(2-\cos q_x-\cos q_y),\qquad D=\sqrt{\sin^2q_x+\sin^2q_y+2\eta\sin q_x\sin q_y}.$$

Their expansions are $K=q^2-\frac{P}{12}q^4+O(q^6)$ and $D=wq-\frac{N}{6w}q^3+O(q^5)$, with $P=1-S^2/2$ and $N=P+\eta S/2$. The roots on the lower and upper branches are $q_-=\bar q+\delta$ and $q_+=\bar q-\delta$, so $a\Delta k=2\delta$, and exactly

$$K(\bar q+\delta)-K(\bar q-\delta)=2\tau\,[D(\bar q+\delta)+D(\bar q-\delta)].$$

The general (second-order) formula, with $\bar q^2=E/t+\theta^2w^2$ at leading order, is

$$\varepsilon=\theta^2\left\{\lambda-\frac16\left[2-S^2+\frac{\eta S(1+S^2)}{2}\right]\right\}+\bar q^2\,\frac{\eta S(1-S^2)}{12\,w^2}+O(a^4).$$

On the axes $a\Delta k=2\phi_L$ exactly; on a chain along $x$ the spin turns right-handedly by $2\phi_L$ per site about $\mathbf n_x$. On the diagonals $\varphi=45^\circ,135^\circ$, $a\Delta k=2\sqrt2\,\arctan(\tau\rho_\pm)$ with $\rho_\pm=\sqrt{(1\pm\eta)/2}$. With $U_i=e^{i\phi_L\mathbf n_i\cdot\boldsymbol\sigma}$, the plaquette product $W=U_xU_yU_x^\dagger U_y^\dagger$ satisfies

$$\tfrac12{\rm Tr}\,W=1-2\sin^4\phi_L\,(1-\eta^2).$$

For $\alpha=\pm\beta$ the links commute, and an open lattice has twice the spinless spectrum with hopping $t\sqrt{c^2+s^2}$.

## Where the $\bar q^2$ term comes from

For weak coupling the exact relation can be solved to first order in $\tau$ at any $q$. The left side is $2\delta\,K'(\bar q)$, the right side $4\tau D(\bar q)$, so $\delta=2\tau D/K'$, the splitting divided by the radial slope of the band. Both are governed by the vector $\mathbf s=(\sin q_x,\sin q_y)$. Let its polar angle be $\varphi+\chi$. The slope is $K'=2(\xi\sin q_x+\zeta\sin q_y)=2|\mathbf s|\cos\chi$. The function $D$ is the continuum expression with $\mathbf s$ in place of $\mathbf q$, so $D=|\mathbf s|\,w(\varphi+\chi)$. The length $|\mathbf s|$ cancels:

$$\frac{\delta}{\tau}=\frac{w(\varphi+\chi)}{\cos\chi}+O(\tau^2).$$

The sine shortens the larger component of $\mathbf q$ more than the smaller, which turns $\mathbf s$ toward the nearest diagonal. Quantitatively,

$$\tan(\varphi+\chi)=\frac{\zeta(1-q^2\zeta^2/6)}{\xi(1-q^2\xi^2/6)}\approx\tan\varphi\left(1+\frac{q^2\cos2\varphi}{6}\right),$$

and since $\tan(\varphi+\chi)\approx\tan\varphi+\chi/\cos^2\varphi$,

$$\chi\approx\frac{q^2}{6}\sin\varphi\cos\varphi\cos2\varphi=\frac{q^2\sin4\varphi}{24}.$$

From $w^2=1+\eta\sin2\varphi$, $w'/w=\eta\cos2\varphi/w^2$. The first-order change is $\chi w'/w=q^2\,(2S\cos2\varphi/24)\,\eta\cos2\varphi/w^2=q^2\eta S(1-S^2)/12w^2$, the term found above. The lattice evaluates the spin-orbit field in a slightly rotated direction, and the error is the product of the tilt $\chi$, which vanishes on the axes and diagonals, and the relative slope $w'/w$ of the physical anisotropy. In Example A below, with $\eta=0.8$, it peaks close to the direction of largest tilt. As $|\eta|\to1$ the slope becomes very steep near the diagonal with the weak splitting, and the peak moves toward that diagonal although the tilt is small there.

The angle $\chi$ is visible in the spin texture. For pure Rashba coupling with $\alpha>0$, $\mathbf n_x=(0,-1,0)$ and $\mathbf n_y=(1,0,0)$, the field points along $(\sin q_y,-\sin q_x)$, and the lower-branch spin points along $(-\sin q_y,\sin q_x)$, at polar angle $\varphi+\chi+\pi/2$. The spin is no longer perpendicular to $\mathbf k$ but tilted by $\chi$. Since $\chi$ depends on $q$, the states at $q_+$ and $q_-$ are not exactly antiparallel off the symmetry rays. This changes the cone traced by the spin slightly and leaves the beat period at $2\pi/\Delta k$.

## Pure Rashba coupling and the induced anisotropy

For $\beta=0$, and equally for $\alpha=0$ since $\alpha$ and $\beta$ enter the spectrum only through $\gamma$ and $\eta$, $\eta=0$ and $w=1$. The continuum is isotropic, so all angular dependence comes from the grid. With $S^2=(1-\cos4\varphi)/2$, $(2-S^2)/6=1/4+\cos4\varphi/12$ and

$$\varepsilon=\theta^2\left(\lambda-\frac14-\frac{\cos4\varphi}{12}\right)+O(a^4).$$

FD runs from $-\theta^2/3$ on the axes to $-\theta^2/6$ on the diagonals, and links from $0$ to $+\theta^2/6$. The difference between diagonal and axis is $\theta^2/6$ for every $\lambda$. The choice $\lambda=1/4$, realized as $T_i=-t[1+i\theta(1+\theta^2/4)\,\mathbf n_i\cdot\boldsymbol\sigma]$ and called the tuned scheme below, leaves $-\theta^2\cos4\varphi/12$, with zero angular mean and the smallest possible maximum. At order $a^2$ the tuned scheme thus has the smallest error in the worst direction, while links are exact on the grid axes.

There is no $\bar q^2$ term because $w'=0$. The energy first enters at order $a^4$, through terms in $\bar q^4$ and in $\theta^2\bar q^2$. For weak coupling the former is the larger; at $\varphi=22.5^\circ$ the two are equal near $\theta\approx0.27\,\bar q$. It comes from $1/\cos\chi\approx1+\chi^2/2$ and adds

$$\frac{\chi^2}{2}\approx\frac{\bar q^4\sin^24\varphi}{1152}.$$

This term is formally of order $a^4$, and it vanishes on the axes and diagonals. Midway between them, at $\varphi=22.5^\circ$, it equals the $\theta^2$ part in size when $\theta^2=\bar q^4/288$ for FD and $\theta^2=\bar q^4/96$ for links, and for weaker coupling it dominates. Since $\theta$ and $\bar q$ are independent small numbers, counting powers of $a$ says nothing of their ratio.

The order-$a^2$ anisotropy can be removed altogether by adding longer hoppings, for instance second-neighbour hoppings along the axes. The five-point stencils replace $\sin q$ by $(8\sin q-\sin2q)/6=q+O(q^5)$ and $2(1-\cos q)$ by $(30-32\cos q+2\cos2q)/12=q^2+O(q^6)$, as the series of the sines and cosines show. Then the $P$ and $N$ terms are absent and $\varepsilon=O(a^4)$ with $\tau=\theta$. The price is a wider band in the matrix. This variant is not part of the numerical check.

## The procedure

1. From $m^*,\alpha,\beta,a$ compute $t$, $\theta$, $\mathbf n_x$, $\mathbf n_y$, and require $\theta<\pi/2$.
2. Choose $(c,s)$ and form $T_i=-t(c+is\,\mathbf n_i\cdot\boldsymbol\sigma)$. Place $T_i$ in block $(\mathbf r,\mathbf r+\hat\imath)$, $T_i^\dagger$ in block $(\mathbf r+\hat\imath,\mathbf r)$, and $4tc+V_{\mathbf r}$ on the diagonal.
3. To measure the error, find on each ray the root of each eigenvalue of $H(\mathbf q)$ minus $E$. Both functions equal $-E<0$ at $q=0$, and for $E$ well below $t$ and small $\theta$ both are positive at $q=\pi/2$, which brackets the roots.
4. To choose the spacing, note that $\varepsilon/a^2$ in the second-order formula does not depend on $a$, and take $a\le\sqrt{{\rm tol}/\max_\varphi|\varepsilon/a^2|}$. For weak coupling and small $|\eta|$, zero or not, this coefficient is small, the spacing so obtained can push $\bar q$ toward or past 1, and the order-$a^4$ terms then take over. With $m^*=0.22\,m_e$, $\alpha=0.6$ meV nm, $\eta=0.02$ and $E=100$ meV, a tolerance of $0.1\%$ gives $a=1.63$ nm for FD, where the worst error is $0.45\%$. Confirm the chosen spacing with step 3.

The analysis holds for $E>0$, uniform couplings, $\bar q$ well below 1, and a grid aligned with [100] and [010]. For a grid along [110] the vectors $\mathbf n_i$ must be derived again. When $\alpha\beta\neq0$ they have unequal coefficients in the two directions, and the formulas above do not carry over. For pure Rashba or pure Dresselhaus coupling they do, with $\varphi$ measured from the grid axis. Below the crossing the upper branch has no states and the radial gap is not defined in the same way.

## Example A: a model well with strong mixed coupling

The chosen inputs are $m^*=0.05\,m_e$, $\alpha=30$, $\beta=15$ meV nm, $E=15$ meV, $a=4$ nm. Then $\gamma=\sqrt{30^2+15^2}=33.5410$ meV nm, $\eta=2\cdot30\cdot15/33.5410^2=0.8$, $\kappa=0.05\times33.5410/(2\times38.09982)=0.02200865$ nm⁻¹, $t=38.09982/(0.05\times4^2)=47.6248$ meV, $\theta=4\kappa=0.0880346$, $\theta^2=7.75009\times10^{-3}$ and $E/t=0.31496$. The hopping amplitudes $(tc,ts)$ are $(47.6248,\,4.1926)$ meV for FD and $(47.4403,\,4.1872)$ meV for links, so $\tau=0.088035$ and $0.088263$. The plaquette quantity $1-\tfrac12{\rm Tr}W$ is $4.2583\times10^{-5}$ for FD and $4.3023\times10^{-5}$ for links, nonzero because $1-\eta^2$ is.

The lengths from root finding on the lattice, in nm, are:

| $\varphi$ | $w$ | $L_0$ | $L$, FD | $L$, link |
|---|---|---|---|---|
| 0° | 1.00000 | 142.744 | 143.112 | 142.744 |
| 22.5° | 1.25127 | 114.079 | 113.775 | 113.479 |
| 45° | 1.34164 | 106.395 | 106.642 | 106.367 |
| 112.5° | 0.65903 | 216.598 | 220.828 | 220.274 |
| 135° | 0.44721 | 319.184 | 319.267 | 318.442 |

As an instance, the FD roots at $112.5^\circ$ are $q_-=0.62620$ and $q_+=0.51239$, and $L=2\pi\times4/(0.62620-0.51239)=220.83$ nm. The errors $\varepsilon$ in percent, exact and from the second-order formula, are:

| $\varphi$ | FD exact | FD formula | link exact | link formula |
|---|---|---|---|---|
| 0° | −0.2571 | −0.2583 | 0.0000 | 0.0000 |
| 22.5° | +0.2673 | +0.2439 | +0.5280 | +0.5022 |
| 45° | −0.2315 | −0.2325 | +0.0258 | +0.0258 |
| 112.5° | −1.9154 | −1.8665 | −1.6691 | −1.6082 |
| 135° | −0.0258 | −0.0258 | +0.2331 | +0.2325 |

On the axis FD has $-\theta^2/3=-0.2583\%$, and the small distance to the exact $-0.2571\%$ is the term $+\theta^4/5$. On the diagonals the numbers appear crosswise, as predicted: $\theta^2(1+\eta)/6=7.75009\times10^{-3}\times1.8/6=0.2325\%$ is the size of the FD error at $45^\circ$ and of the link error at $135^\circ$, and $\theta^2(1-\eta)/6=0.0258\%$ is the size of the other two.

At $112.5^\circ$, $S=-1/\sqrt2$ and $1-S^2=1/2$. The $\bar q^2$ part is

$$\left(0.31496+7.75009\times10^{-3}\times0.65903^2\right)\frac{0.8\,(-1/\sqrt2)(1/2)}{12\times0.65903^2}=-1.7276\%,$$

the same in both schemes. The $\theta^2$ part for FD is $-(7.75009\times10^{-3}/6)\,[\,3/2-0.8\times(3/2)/(2\sqrt2)\,]=-0.1390\%$, and links add $\theta^2/3$ to it: $-0.1390+0.2583\approx+0.1194\%$ to within rounding. The sums are $-1.8665\%$ and $-1.6082\%$. The exact values are larger in size by a few hundredths of a percent. With $\sqrt{E/t}=0.56$ the order-$a^4$ terms are not negligible, and more than half of the FD remainder comes from the true mean radius of the two roots lying above its leading-order value: $\bar q=(0.62620+0.51239)/2$ gives $\bar q^2=0.3241$ in place of $0.3183$, which changes the $\bar q^2$ part by $-0.031\%$, out of a remainder of $-1.9154+1.8665=-0.049\%$.

At $22.5^\circ$ the naive scheme has about half the error of the links. This is a cancellation between its $\theta^2$ part, $-0.2486\%$, and the $\bar q^2$ part, $+0.4924\%$. It depends on the energy and has no general significance.

For a tolerance of $0.1\%$ in all directions, the largest coefficient $|\varepsilon|/a^2$ on a one-degree mesh lies at $113^\circ$ and equals $1.1687\times10^{-3}$ nm⁻² for FD and $1.0072\times10^{-3}$ nm⁻² for links. The spacings are $\sqrt{10^{-3}/1.1687\times10^{-3}}=0.9250$ nm and $\sqrt{10^{-3}/1.0072\times10^{-3}}=0.9964$ nm, at which root finding gives worst errors of $0.1001\%$ and $0.1002\%$. A convergence test on the axis alone would have passed the link scheme at every spacing for which the axis band still reaches 15 meV, that is, up to about 14 nm.

## Example B: weak pure Rashba coupling

For an electron gas in the $c$ plane of wurtzite GaN the linear term has only the Rashba form. With $\sigma_\pm=\sigma_x\pm i\sigma_y$ and $k_\pm=k_x\pm ik_y$, the $\beta$ term is $(\sigma_+k_++\sigma_-k_-)/2$, whose parts acquire phases of twice the angle under a rotation about $z$, so that a threefold axis forbids it. The products $\sigma_+k_-$ and $\sigma_-k_+$ are unchanged and give two Hermitian combinations, $\sigma_xk_x+\sigma_yk_y$ and $\sigma_xk_y-\sigma_yk_x$. The crystal also has mirror planes containing the $c$ axis. Under $x\to-x$, $k_x$ and $\sigma_y$ change sign while $k_y$ and $\sigma_x$ do not, so the first combination is odd and forbidden, and only the Rashba form remains. The chosen inputs, roughly typical of such a gas at a density of roughly $10^{13}$ cm⁻², are $m^*=0.22\,m_e$, $\alpha=0.6$ meV nm, $\beta=0$, $E=100$ meV, $a=0.5$ nm. Terms cubic in $k$ are left out, as throughout. At this density the Fermi wave number is 0.76 nm⁻¹, and a cubic coefficient of 0.1 meV nm³ would already change the splitting by about a tenth, so the numbers below test the grid and do not predict the precession length of a real GaN gas. Then $\kappa=0.22\times0.6/(2\times38.09982)=1.732292\times10^{-3}$ nm⁻¹, $L_0=\pi/\kappa=1813.547$ nm, $t=38.09982/(0.22\times0.5^2)=692.7240$ meV, $\theta=8.661458\times10^{-4}$, $\theta^2=7.50209\times10^{-7}$ and $E/t=0.14436$. The exact errors $\varepsilon$ are:

| $\varphi$ | FD | link | tuned |
|---|---|---|---|
| 0° | $-2.5007\times10^{-7}$ | $1\times10^{-13}$ | $-6.2517\times10^{-8}$ |
| 22.5° | $+1.8645\times10^{-5}$ | $+1.8895\times10^{-5}$ | $+1.8832\times10^{-5}$ |
| 45° | $-1.2503\times10^{-7}$ | $+1.2503\times10^{-7}$ | $+6.2518\times10^{-8}$ |

The axis and diagonal entries are $-\theta^2/3$, $\mp\theta^2/6$ and $\mp\theta^2/12$, with $\theta^2/3=2.5007\times10^{-7}$, $\theta^2/6=1.2503\times10^{-7}$ and $\theta^2/12=6.2517\times10^{-8}$. The link entry on the axis is rounding noise on an exact zero. At $22.5^\circ$ the error is about a hundred times larger and nearly the same in all schemes. There $\bar q=0.38168$, the tilt taken from the eigenvector is $\chi=0.3516^\circ$, and $1/\cos\chi-1=1.8831\times10^{-5}$. Adding the FD $\theta^2$ part, $-\theta^2/4=-1.8755\times10^{-7}$, gives $1.864\times10^{-5}$, in agreement with the exact $1.8645\times10^{-5}$ up to the neglected term of order $\theta^2\bar q^2$. The leading estimates are $0.38168^4/1152=1.8422\times10^{-5}$ for the error and, with $q^2=E/t$, $q^2/24=0.3446^\circ$ for the tilt, each about two percent low at this $q$. For coupling this weak the choice of scheme is immaterial, and the spacing is set by the Fermi wavelength.

## What the numerical check tests

The numerical check builds the hopping matrices from their definitions, by central difference or matrix exponential, and compares independent computations with the formulas. It verifies the completed square and $\Delta k_0=2\kappa w$ by root finding on the continuum matrix, the fourfold drop of the Hamiltonian error when $a$ is halved, the Bloch spectrum against diagonalization of a periodic real-space lattice, and Kramers pairing on a disordered one. It solves for the Green function of a disordered chain with a spin injected along $z$ and finds the rotation $2\phi_L$ per site with the stated sense. It multiplies out the plaquette, confirms that the spectrum of a disordered open lattice equals the spinless one for $\alpha=\pm\beta$ and differs from it for $\beta=0$, and checks the exact axis and diagonal gaps at $\theta=0.4$. For the general formula it requires the residual against root finding to fall about sixteenfold when $a$ is halved, for five pairs $(\alpha,\beta)$ and three schemes, which would fail if any order-$a^2$ coefficient were wrong. The tilt $\chi$ is taken from eigenvectors and the $\bar q^4$ term is isolated at very weak coupling.

## Calculated quantities

```
hbar^2/2m_e = 38.09982 meV nm^2
Example A: m*=0.05 m_e, alpha=30 meV nm, beta=15 meV nm, E=15.0 meV, a=4.0 nm
 gamma=33.5410 meV nm, eta=0.8000, kappa=2.200865e-02 1/nm, t=47.6248 meV
 theta=8.803459e-02, theta^2=7.75009e-03, E/t=0.31496, sqrt(E/t)=0.56121
 arctan(theta)=8.78082121e-02, theta/arctan(theta)-1=2.57805e-03
 fd: t*c=47.6248 meV, t*s=4.1926 meV, tau=0.088035, 1-TrW/2=4.2583e-05
  phi(deg) w q- q+ L0(nm) L(nm) | eps% exact, formula = theta part + q part
    0.0 1.00000 0.66266 0.48704 142.744 143.112 | -0.2571 -0.2583 = -0.2583 +0.0000
   22.5 1.25127 0.68735 0.46645 114.079 113.775 | +0.2673 +0.2439 = -0.2486 +0.4924
   45.0 1.34164 0.69431 0.45864 106.395 106.642 | -0.2315 -0.2325 = -0.2325 +0.0000
  112.5 0.65903 0.62620 0.51239 216.598 220.828 | -1.9154 -1.8665 = -0.1390 -1.7276
  135.0 0.44721 0.60562 0.52690 319.184 319.267 | -0.0258 -0.0258 = -0.0258 -0.0000
  max|eps|/a^2=1.1687e-03 1/nm^2 at 113 deg; a(0.1%)=0.9250 nm, true max|eps|=0.1001 %
 link: t*c=47.4403 meV, t*s=4.1872 meV, tau=0.088263, 1-TrW/2=4.3023e-05
  phi(deg) w q- q+ L0(nm) L(nm) | eps% exact, formula = theta part + q part
    0.0 1.00000 0.66404 0.48797 142.744 142.744 | +0.0000 +0.0000 = +0.0000 +0.0000
   22.5 1.25127 0.68879 0.46732 114.079 113.479 | +0.5280 +0.5022 = +0.0098 +0.4924
   45.0 1.34164 0.69576 0.45948 106.395 106.367 | +0.0258 +0.0258 = +0.0258 +0.0000
  112.5 0.65903 0.62747 0.51338 216.598 220.274 | -1.6691 -1.6082 = +0.1194 -1.7276
  135.0 0.44721 0.60684 0.52791 319.184 318.442 | +0.2331 +0.2325 = +0.2325 -0.0000
  max|eps|/a^2=1.0072e-03 1/nm^2 at 113 deg; a(0.1%)=0.9964 nm, true max|eps|=0.1002 %
Example B: m*=0.22 m_e, alpha=0.6 meV nm, beta=0 meV nm, E=100.0 meV, a=0.5 nm
 gamma=0.6000 meV nm, eta=0.0000, kappa=1.732292e-03 1/nm, t=692.7240 meV
 theta=8.661458e-04, theta^2=7.50209e-07, E/t=0.14436, sqrt(E/t)=0.37994
 arctan(theta)=8.66145582e-04, theta/arctan(theta)-1=2.50069e-07
 L0=1813.547 nm, theta^2/3=2.5007e-07, theta^2/6=1.2503e-07, theta^2/12=6.2517e-08
  scheme phi(deg) qbar tilt(deg) | eps exact, theta part, 1/cos(chi)-1, q^4 term
  fd     0.0 0.38227 +0.0000 | -2.5007e-07 -2.5007e-07 0.0000e+00 0.0000e+00
  fd    22.5 0.38168 +0.3516 | +1.8645e-05 -1.8755e-07 1.8831e-05 1.8422e-05
  fd    45.0 0.38110 +0.0000 | -1.2503e-07 -1.2503e-07 0.0000e+00 2.7461e-37
  link   0.0 0.38227 +0.0000 | +1.0147e-13 +0.0000e+00 0.0000e+00 0.0000e+00
  link  22.5 0.38168 +0.3516 | +1.8895e-05 +6.2517e-08 1.8831e-05 1.8422e-05
  link  45.0 0.38110 +0.0000 | +1.2503e-07 +1.2503e-07 0.0000e+00 2.7461e-37
  tuned  0.0 0.38227 +0.0000 | -6.2517e-08 -6.2517e-08 0.0000e+00 0.0000e+00
  tuned 22.5 0.38168 +0.3516 | +1.8832e-05 +0.0000e+00 1.8831e-05 1.8422e-05
  tuned 45.0 0.38110 +0.0000 | +6.2518e-08 +6.2517e-08 0.0000e+00 2.7461e-37
 tilt formula q^2/24 at 22.5 deg, q=sqrt(E/t): 0.3446 deg
```
